# The Kleinman-Bylander Operator: Derivation, Action on the Reference Orbital, Scale Invariance: verification in Python

```python
# Kleinman-Bylander (KB) operator, Hartree atomic units.
# phi_lm = u_l(r) Y_lm / r, dV_l = V_l - V_loc (zero beyond rc), chi = dV_l phi_lm,
# D_l = <phi|dV_l|phi> != 0,  V_KB = V_loc + sum_lm |chi_lm><chi_lm| / D_l.
# Tested: uniqueness among Hermitian rank-one operators; V_KB phi = V_SL phi (SL = semilocal);
# invariance under phi -> c phi; E_KB = <chi|chi>/D; second-order error elsewhere; ghost state.
# Example: hydrogen 2s and 2p pseudized with u = r^(l+1) exp(P(r^2)) inside rc.
import numpy as np, sympy as sp
from numpy.polynomial import Polynomial
from numpy.polynomial.legendre import leggauss
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import spherical_jn
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
rc, eps = 5.0, -1.0/8
sc = rc**2
def Q(f, a=0.0, b=rc): return quad(f, a, b, epsabs=1e-13, epsrel=1e-12, limit=200)[0]

# ---- uniqueness: solve sign*xi*(xi.phi) = W phi exactly in three real dimensions
xi = sp.Matrix(sp.symbols('x1:4')); ph = sp.Matrix([1, 2, -1])
def rank_one(W):
    ops = []
    for sg in (1, -1):
        for so in sp.solve(list(sg*xi*xi.dot(ph) - W*ph), list(xi), dict=True):
            v = xi.subs(so)
            if all(e.is_real for e in v): ops.append(sg*v*v.T)
    return ops
W = sp.diag(1, -2, 3); ops = rank_one(W)
assert len(ops) > 0
assert all(o - (W*ph)*(W*ph).T/ph.dot(W*ph) == sp.zeros(3, 3) for o in ops)
W0 = sp.diag(2, -1, 2); none = rank_one(W0)
assert ph.dot(W0*ph) == 0 and none == []
print("3x3 model: D =", ph.dot(W*ph), "; real solutions xi:", len(ops), "; for D = 0:", len(none))

# ---- norm-conserving pseudo-orbitals and potentials
def u_ae(l, r):
    return r*(r/2-1)*np.exp(-r/2)/np.sqrt(2) if l == 0 else r*r*np.exp(-r/2)/np.sqrt(24)
s = sp.symbols('s', positive=True)
logf = [sp.log(sp.sqrt(s)/2-1) - sp.sqrt(s)/2 - sp.log(2)/2, -sp.sqrt(s)/2 - sp.log(24)/2]
P, tpar, nin = [], [], []
for l in (0, 1):
    z = Polynomial([-sc, 1.0])
    cub = sum(float(sp.diff(logf[l], s, k).subs(s, sc)/sp.factorial(k))*z**k for k in range(1, 4))
    cub = cub + float(logf[l].subs(s, sc))
    n = Q(lambda r: u_ae(l, r)**2)
    g = lambda t: Q(lambda r: r**(2*l+2)*np.exp(2*(cub(r*r) + t*(1-r*r/sc)**4))) - n
    t = brentq(g, -20, 10, xtol=1e-14)
    P.append(cub + t*(z/sc)**4); tpar.append(t); nin.append(n)
def u(l, r):
    ri = np.minimum(r, rc)
    return np.where(r < rc, ri**(l+1)*np.exp(P[l](ri*ri)), u_ae(l, r))
def V(l, r):
    q = np.minimum(r, rc)**2; d1, d2 = P[l].deriv(1)(q), P[l].deriv(2)(q)
    return np.where(r <= rc, eps + (2*l+3)*d1 + 2*q*d2 + 2*q*d1**2, -1/np.maximum(r, rc))
def Vloc(r, deep=0.0):
    x2 = np.minimum(r/rc, 1.0)**2
    inner = -(15/8 - 5*x2/4 + 3*x2**2/8)/rc - deep*(1-x2)**3
    return np.where(r <= rc, inner, -1/np.maximum(r, rc))
def dV(l, r, deep=0.0): return V(l, r) - Vloc(r, deep)
def Dl(l, deep=0.0): return Q(lambda r: dV(l, r, deep)*u(l, r)**2)
D = [Dl(0), Dl(1)]
C2 = [Q(lambda r: (dV(l, r)*u(l, r))**2) for l in (0, 1)]
EKB = [C2[l]/D[l] for l in (0, 1)]
print(f"rc = {rc} bohr, eps_ref = {eps} Ha = {eps*EV:.5f} eV, V_loc(0) = {float(Vloc(0.0)):.5f} Ha")
for l in (0, 1):
    assert abs(V(l, rc) + 1/rc) < 1e-10
    print(f"l={l}: t = {tpar[l]:.6f}, norm inside rc = {nin[l]:.6f}")
    print(f"l={l}: dV at r=0,1,2,3,4 bohr (Ha):", " ".join(f"{float(dV(l, float(r))):.5f}" for r in range(5)))
    print(f"l={l}: D = {D[l]:.7f} Ha, <chi|chi> = {C2[l]:.7f} Ha^2")
    print(f"l={l}: E_KB = {EKB[l]:.6f} Ha = {EKB[l]*EV:.4f} eV")

# ---- radial Hamiltonians in a B-spline basis (degree 7, C1 at rc)
k = 7; br = np.concatenate([np.linspace(0, rc, 11), np.arange(rc+1, 80.5)])
kn = np.sort(np.concatenate([[0.0]*k, br, [rc]*5, [br[-1]]*k]))
gx, gw = leggauss(12); h = np.diff(br)[:, None]/2
r = (br[:-1, None] + h*(gx+1)).ravel(); w = (h*gw).ravel()
spl = BSpline(kn, np.eye(len(kn)-k-1), k)
B, B1 = spl(r)[:, 1:-1], spl(r, nu=1)[:, 1:-1]
mat = lambda f: B.T @ ((w*f)[:, None]*B)
S, T = mat(np.ones_like(r)), 0.5*B1.T @ (w[:, None]*B1)
def solve(H):
    c = eigh(H, S)[1]
    return np.sum(c*(H @ c), 0)/np.sum(c*(S @ c), 0), c
def hams(l, deep=0.0):
    Hloc = T + mat(l*(l+1)/(2*r*r) + Vloc(r, deep))
    b = B.T @ (w*dV(l, r, deep)*u(l, r))
    return Hloc, Hloc + mat(dV(l, r, deep)), Hloc + np.outer(b, b)/Dl(l, deep)
for l in (0, 1):
    Hloc, Hsl, Hkb = hams(l)
    (e0, _), (e1, _), (e2, c2) = solve(Hloc), solve(Hsl), solve(Hkb)
    ov = abs(c2[:, 0] @ (B.T @ (w*u(l, r))))
    assert abs(e1[0]-eps) < 1e-8 and abs(e2[0]-eps) < 1e-8 and abs(ov-1) < 1e-8
    assert abs(e0[0]-eps) > 1e-3
    assert abs(e1[1]+1/18) < 5e-3 and abs(e2[1]+1/18) < 5e-3 and abs(e1[1]-e2[1]) > 1e-7
    ew = eigh(Hkb-Hloc, S, eigvals_only=True); ew = ew[np.argsort(-abs(ew))]
    assert abs(ew[0]/EKB[l]-1) < 1e-7 and abs(ew[1]) < 1e-9
    print(f"l={l}: local-only levels {e0[0]:.6f}, {e0[1]:.6f} Ha")
    print(f"l={l}: lowest SL {e1[0]:.9f}, KB {e2[0]:.9f} Ha, |<KB state|u>| = {ov:.9f}")
    print(f"l={l}: second SL {e1[1]:.7f}, KB {e2[1]:.7f}, exact n=3 {-1/18:.7f} Ha")
    print(f"l={l}: second KB - SL = {e2[1]-e1[1]:.3e} Ha = {(e2[1]-e1[1])*EV*1e3:.3f} meV")

# ---- full three-dimensional action on a grid inside rc
x, wx = leggauss(48); R = (rc*(x+1)/2)[:, None]; wR = (rc*wx/2)[:, None]
ct, wt = leggauss(6); az = 2*np.pi*np.arange(8)/8
CT, AZ = [a.ravel() for a in np.meshgrid(ct, az, indexing='ij')]
wA = np.repeat(wt, 8)*2*np.pi/8; ST = np.sqrt(1-CT**2)
Y = {(0, 0): np.ones_like(CT)/np.sqrt(4*np.pi) + 0j, (1, 0): np.sqrt(3/(4*np.pi))*CT + 0j,
     (1, 1): -np.sqrt(3/(8*np.pi))*ST*np.exp(1j*AZ), (1, -1): np.sqrt(3/(8*np.pi))*ST*np.exp(-1j*AZ)}
Y20 = np.sqrt(5/(16*np.pi))*(3*CT**2-1)
ip = lambda f, g: np.sum(wR*R**2*wA*np.conj(f)*g)
nrm = lambda f: np.sqrt(ip(f, f).real)
phi = {lm: u(lm[0], R)/R*Y[lm] for lm in Y}
def SL(f): return sum(dV(lm[0], R)*Y[lm]*np.sum(wA*np.conj(Y[lm])*f, 1, keepdims=True) for lm in Y)
def KB(f, orb, den=None):
    out = 0
    for lm in orb:
        chi = dV(lm[0], R)*orb[lm]
        out = out + chi*ip(chi, f)/(den[lm[0]] if den else ip(orb[lm], chi))
    return out
rng = np.random.default_rng(1); cplx = lambda: complex(*rng.normal(size=2))
tests = list(phi.values()) + [sum(cplx()*p for p in phi.values())]
err = max(nrm(KB(f, phi, D) - SL(f))/nrm(SL(f)) for f in tests)
assert err < 1e-10
assert nrm(KB(R**2*np.exp(-R)*Y20, phi, D)) < 1e-12
print(f"3D grid: max |V_KB phi - V_SL phi|/|(V_SL - V_loc) phi| = {err:.1e}")
rnd = lambda: sum(cplx()*R**lm[0]*np.exp(-rng.uniform(.2, 1)*R)*Y[lm] for lm in Y) + R**2*np.exp(-R)*Y20
f, g = rnd(), rnd()
scaled = {lm: cplx()*phi[lm] for lm in Y}
errc = nrm(KB(f, scaled) - KB(f, phi, D))/nrm(KB(f, phi, D))
assert errc < 1e-10 and abs(ip(f, KB(g, scaled)) - np.conj(ip(g, KB(f, scaled)))) < 1e-12
assert nrm(KB(f, phi, D) - SL(f)) > 1e-2*nrm(SL(f))
print(f"3D grid: relative change of (V_KB - V_loc) f under random complex c_lm = {errc:.1e}")
c = 3-4j; big = {lm: c*phi[lm] for lm in Y}
Dc = ip(big[0, 0], dV(0, R)*big[0, 0]).real
eta = lambda q: q*np.exp(-q/2)/np.sqrt(2)
e3 = eta(R)/R*Y[0, 0]
shape = {lm: (1+R/rc)*phi[lm] for lm in Y}
m0, m1, m2 = [ip(e3, KB(e3, o)).real for o in (phi, big, shape)]
msl = Q(lambda q: dV(0, q)*eta(q)**2); ec = Q(lambda q: eta(q)*dV(0, q)*u(0, q))
assert abs(Dc/D[0]-abs(c)**2) < 1e-8 and abs(m1-m0) < 1e-12 and abs(m0-ec**2/D[0]) < 1e-10
assert abs(m2-m0) > 1e-5 and abs(msl-m0) > 1e-4
print(f"c = {c}: |c|^2 = {abs(c)**2:.1f}, D_0(c phi) = {Dc:.7f} Ha")
print(f"<eta|chi_0> = {ec:.7f} Ha, <eta|dV_0|eta> (SL) = {msl:.7f} Ha")
print(f"<eta|W|eta>: phi {m0:.7f}, c*phi {m1:.7f}, reshaped (1+r/rc)phi {m2:.7f} Ha")
a = 0.7; psi = phi[0, 0] + a*e3
lhs = ip(psi, KB(psi, phi, D) - SL(psi)).real; rhs = a*a*(ec**2/D[0] - msl)
assert abs(lhs-rhs) < 1e-10
print(f"a = {a}: <psi|V_KB-V_SL|psi> grid {lhs:.7f}, formula {rhs:.7f} Ha")

# ---- semilocal plane-wave matrix is not of rank one
G = 0.25*np.arange(1, 9); J = spherical_jn(0, G[None, :]*R)
sv = np.linalg.svd(J.T @ (wR*R**2*dV(0, R)*J), compute_uv=False)
assert sv[1]/sv[0] > 1e-2
print(f"SL matrix, G = {G[0]}..{G[-1]} 1/bohr: singular value ratio s2/s1 = {sv[1]/sv[0]:.4f}")

# ---- response of the s level to lam*exp(-(r/6)^2)
_, Hsl, Hkb = hams(0); M = mat(np.exp(-(r/6)**2)); lam = 0.004
lev = lambda H, a: solve(H + a*M)[0][0]
gap = lambda a: (lev(Hkb, a)-lev(Hsl, a)) - (lev(Hkb, 0)-lev(Hsl, 0))
first = Q(lambda q: u(0, q)**2*np.exp(-(q/6)**2)) + Q(lambda q: u(0, q)**2*np.exp(-(q/6)**2), rc, 60)
def second(H):
    e, cv = solve(H)
    return -np.sum((cv[:, 1:].T @ M @ cv[:, 0])**2/(e[1:]-e[0]))
for H in (Hsl, Hkb): assert abs((lev(H, lam)-lev(H, -lam))/(2*lam)/first - 1) < 1e-3
s_sl, s_kb = second(Hsl), second(Hkb)
even = (gap(lam)+gap(-lam))/(2*lam**2); ratio = gap(lam)/gap(lam/2)
assert abs(even/(s_kb-s_sl)-1) < 0.02 and abs(ratio-4) < 0.3
print(f"lam = {lam} Ha: <u|exp(-(r/6)^2)|u> = {first:.6f}, first-order shift {lam*first:.7f} Ha")
print(f"second-order coefficients SL {s_sl:.6f}, KB {s_kb:.6f}, difference {s_kb-s_sl:.6f} 1/Ha")
print(f"KB - SL level = {gap(lam):.3e} Ha, even part/lam^2 = {even:.6f} 1/Ha, ratio lam:lam/2 = {ratio:.3f}")

# ---- deeper local potential: reference level survives, ghost appears below it
deep = 2.0; Hloc, Hsl, Hkb = hams(0, deep)
e0, e1, e2 = solve(Hloc)[0], solve(Hsl)[0], solve(Hkb)[0]
near = e2[np.argmin(abs(e2-eps))]
assert Dl(0, deep) > 0 and e0[1] < eps and e0[0] < e2[0] < e0[1]
assert abs(e1[0]-eps) < 1e-8 and abs(near-eps) < 1e-8 and e2[0] < eps-0.01
print(f"deepened by {deep} Ha: D_0 = {Dl(0, deep):.6f} Ha, local levels {e0[0]:.5f}, {e0[1]:.5f} Ha")
print(f"deepened: SL lowest {e1[0]:.8f}, KB reference level {near:.8f} Ha")
print(f"deepened: KB ghost {e2[0]:.5f} Ha = {e2[0]*EV:.3f} eV")
print("verified")
```

Running it gives:

```
3x3 model: D = -4 ; real solutions xi: 2 ; for D = 0: 0
rc = 5.0 bohr, eps_ref = -0.125 Ha = -3.40142 eV, V_loc(0) = -0.37500 Ha
l=0: t = -0.160206, norm inside rc = 0.348946
l=0: dV at r=0,1,2,3,4 bohr (Ha): 0.44843 0.41252 0.30627 0.15793 0.03797
l=0: D = 0.0274449 Ha, <chi|chi> = 0.0053128 Ha^2
l=0: E_KB = 0.193579 Ha = 5.2676 eV
l=1: t = 0.260637, norm inside rc = 0.559507
l=1: dV at r=0,1,2,3,4 bohr (Ha): -0.42726 -0.35379 -0.19153 -0.05230 0.00240
l=1: D = -0.0295441 Ha, <chi|chi> = 0.0051481 Ha^2
l=1: E_KB = -0.174253 Ha = -4.7417 eV
l=0: local-only levels -0.194126, -0.076365 Ha
l=0: lowest SL -0.125000000, KB -0.125000000 Ha, |<KB state|u>| = 1.000000000
l=0: second SL -0.0557370, KB -0.0558814, exact n=3 -0.0555556 Ha
l=0: second KB - SL = -1.444e-04 Ha = -3.930 meV
l=1: local-only levels -0.106627, -0.049588 Ha
l=1: lowest SL -0.125000000, KB -0.125000000 Ha, |<KB state|u>| = 1.000000000
l=1: second SL -0.0555004, KB -0.0554914, exact n=3 -0.0555556 Ha
l=1: second KB - SL = 9.034e-06 Ha = 0.246 meV
3D grid: max |V_KB phi - V_SL phi|/|(V_SL - V_loc) phi| = 4.5e-15
3D grid: relative change of (V_KB - V_loc) f under random complex c_lm = 4.5e-15
c = (3-4j): |c|^2 = 25.0, D_0(c phi) = 0.6861235 Ha
<eta|chi_0> = 0.0639016 Ha, <eta|dV_0|eta> (SL) = 0.2014862 Ha
<eta|W|eta>: phi 0.1487857, c*phi 0.1487857, reshaped (1+r/rc)phi 0.1295548 Ha
a = 0.7: <psi|V_KB-V_SL|psi> grid -0.0258232, formula -0.0258232 Ha
SL matrix, G = 0.25..2.0 1/bohr: singular value ratio s2/s1 = 0.1610
lam = 0.004 Ha: <u|exp(-(r/6)^2)|u> = 0.404298, first-order shift 0.0016172 Ha
second-order coefficients SL -0.531936, KB -0.545972, difference -0.014037 1/Ha
KB - SL level = -2.199e-07 Ha, even part/lam^2 = -0.014036 1/Ha, ratio lam:lam/2 = 3.958
deepened by 2.0 Ha: D_0 = 0.119730 Ha, local levels -1.39523, -0.38217 Ha
deepened: SL lowest -0.12500000, KB reference level -0.12500000 Ha
deepened: KB ghost -0.85222 Ha = -23.190 eV
verified
```
